# Load line and pulse width of a charged-line pulse tester

Dear colleague,

A line charged to $V_0$ and switched onto your device confines the device's voltage and current to a straight line in the current–voltage plane for one round trip of a wave. I derive that line and its duration first. Then I add the series resistor and work out when the source can reach a holding point.

## Premises and conventions

1. The line is uniform and lossless, with inductance $L'$ and capacitance $C'$ per unit length. It runs from $x=0$ to $x=l$.
2. The end $x=0$ is open, so no current flows there. The switch and the device are at $x=l$.
3. Before $t=0$ the switch is open and the line is at rest: $V(x)=V_0>0$ and $I(x)=0$ everywhere.
4. The switch closes at $t=0$. It is the limit of a series resistance that falls steadily from infinity to zero in a vanishing closing time.
5. The series resistor and the device are lumped at $x=l$ and store no energy. The device has a static characteristic $U(I)$.

Current counts as positive towards increasing $x$, hence out of the line and into the device. $V$ is the line voltage, $U$ the voltage across the device alone.

## Two waves on the line

Kirchhoff's laws for a short piece of line give

$$\frac{\partial V}{\partial x}=-L'\frac{\partial I}{\partial t},\qquad \frac{\partial I}{\partial x}=-C'\frac{\partial V}{\partial t}. \tag{1}$$

Define the impedance and the speed

$$Z_0=\sqrt{L'/C'},\qquad v=\frac{1}{\sqrt{L'C'}} .$$

Multiplication and division of these two give $Z_0v=1/C'$ and $Z_0/v=L'$. Equations (1) therefore become

$$\frac{\partial V}{\partial t}=-v\,\frac{\partial (Z_0I)}{\partial x},\qquad \frac{\partial (Z_0I)}{\partial t}=-v\,\frac{\partial V}{\partial x}.$$

Now introduce

$$a=\tfrac12(V+Z_0I),\qquad b=\tfrac12(V-Z_0I). \tag{2}$$

Half the sum and half the difference of the two preceding equations are

$$\frac{\partial a}{\partial t}+v\frac{\partial a}{\partial x}=0,\qquad \frac{\partial b}{\partial t}-v\frac{\partial b}{\partial x}=0 .$$

So $a$ keeps its value along $x-vt=\text{const}$ and travels towards the device. Likewise $b$ keeps its value along $x+vt=\text{const}$ and travels towards the open end. Solving (2) for the line variables gives $V=a+b$ and $Z_0I=a-b$.

The charged line at rest has $V=V_0$ and $I=0$, so it contains two equal waves:

$$a(x,0)=b(x,0)=\tfrac12V_0 .$$

## Why the first pulse lasts a round trip

Follow backwards in time the wave $a$ that arrives at the device at time $t$.

- **For $0<t<l/v$** it was already on the line at $t=0$, at the point $x=l-vt$. Its value is $V_0/2$.
- **For $l/v<t<2l/v$** it left the open end at time $t-l/v$. There $I=0$ requires $a=b$, so it was the wave $b$ arriving at that instant. That wave had been travelling for less than $l/v$, so it too was on the line at $t=0$, with value $V_0/2$.
- **For $t>2l/v$** the same path leads back to the device end at the earlier time $t-2l/v$.

Together,

$$a(l,t)=\begin{cases}\tfrac12V_0, & 0<t<T,\\[2pt] b(l,t-T), & t>T,\end{cases}\qquad T=\frac{2l}{v}. \tag{3}$$

The first line of (3) contains no property of the device. News of the switching has to travel to the open end and back before the incoming wave can change.

## The load line

By (2), $V+Z_0I=2a$ at the device end. With (3) this becomes

$$\boxed{V=V_0-Z_0I,\qquad 0<t<\frac{2l}{v}} \tag{4}$$

For a device connected directly, $V$ is the device voltage. The load line meets the voltage axis at $V_0$ and the current axis at $V_0/Z_0$.

A matched resistor has $V=Z_0I$. Inserting this in (4) gives $V=V_0-V$, so it receives

$$V=\tfrac12V_0,\qquad I=\frac{V_0}{2Z_0}.$$

Then $b(l,t)=\tfrac12(V-Z_0I)=0$ during the first pulse, and (3) makes the incoming wave zero afterwards. The matched load thus receives one rectangular pulse of length $T$.

Charge conservation confirms the product of the current and the length of this pulse:

$$IT=\frac{V_0}{2Z_0}\,\frac{2l}{v}=\frac{V_0l}{Z_0v}=C'lV_0,$$

which is the charge originally stored. The energy agrees as well:

$$\frac{V_0^2}{4Z_0}\,\frac{2l}{v}=\tfrac12C'lV_0^2 .$$

## Adding the series resistor

Put a resistor $R_S$ between the line and the device. The same current flows through both, so $V=U+R_SI$. Substitution in (4) gives

$$U=V_0-RI,\qquad R=Z_0+R_S,\qquad 0<t<T. \tag{5}$$

The resistor makes the load line steeper in volts per ampere and leaves the time $T$ unchanged, because (3) does not depend on what is attached to the line.

It does change what follows the first pulse. Let the current have the constant value $I_1$ during that pulse. From (2), $b=a-Z_0I$, so the wave sent back is $b=V_0/2-Z_0I_1$. By (3) it returns as the incoming wave during $0<t-T<T$. The load line in this second interval is

$$U=E_2-RI,\qquad E_2=V_0-2Z_0I_1. \tag{6}$$

If $R_S>Z_0$, $I_1>0$ and $U\ge0$, then $V=U+R_SI_1>Z_0I_1$. Hence $b>0$ and $E_2=2b>0$. The first pulse then ends in a lower step of drive, not in zero drive. The time $T$ is the length of the first plateau.

### A check by Laplace transform

Let the total load on the line be a resistor $R_L$, and let $w=V-V_0$, which starts from zero. With transforms marked by a hat and transform variable $s$, equations (1) and the open end give

$$\hat w=A\cosh\frac{sx}{v},\qquad \hat I=-\frac{A}{Z_0}\sinh\frac{sx}{v},$$

where $A$ is independent of $x$. At $x=l$ this means $\hat w=-Z_0\coth(sl/v)\,\hat I$. The load requires $V_0/s+\hat w=R_L\hat I$. With $q=e^{-2sl/v}$ and $\coth(sl/v)=(1+q)/(1-q)$,

$$s\hat I=\frac{V_0(1-q)}{R_L(1-q)+Z_0(1+q)}
=\frac{V_0}{R_L+Z_0}\left[1-\frac{2Z_0}{R_L+Z_0}\,q+\dots\right].$$

The first term is a current step at $t=0$ of the height given by (4). Each factor $q$ is a delay by $2l/v$. The second term is therefore a current change of $-2Z_0I_1/(R_L+Z_0)$ at $t=T$, in agreement with (6).

## When can the source reach a holding point?

I describe the device by three straight pieces joined at a trigger point $(V_t,I_t)$ and a holding point $(V_h,I_h)$, with $V_t>V_h>0$ and $I_h>I_t>0$:

$$U(I)=\begin{cases}
V_t\,I/I_t, & 0\le I\le I_t \quad\text{(off branch)},\\
V_t-R_n(I-I_t), & I_t\le I\le I_h \quad\text{(falling branch)},\\
V_h+R_{\rm on}(I-I_h), & I\ge I_h \quad\text{(on branch)}.
\end{cases} \tag{7}$$

Here $R_{\rm on}>0$. Continuity at the holding point fixes

$$R_n=\frac{V_t-V_h}{I_h-I_t}.$$

The operating point in the first pulse satisfies $f(I)=V_0$, where $f(I)=U(I)+RI$. The slopes of $f$ on the three branches are $V_t/I_t+R$, $R-R_n$ and $R_{\rm on}+R$. The first and third are positive, so the middle one decides.

**Case $R>R_n$.** The function $f$ rises throughout, from zero without bound. Each charging voltage gives one operating point, and each point of the characteristic belongs to one charging voltage. The holding point is reached at

$$V_0^*=V_h+RI_h. \tag{8}$$

Just below $V_0^*$ the device is on the falling branch, and just above it on the on branch. Differentiating $f(I)=V_0$ and using (7) gives

$$\frac{dU}{dV_0}=-\frac{R_n}{R-R_n}\quad\text{(below)},\qquad
\frac{dU}{dV_0}=\frac{R_{\rm on}}{R+R_{\rm on}}\quad\text{(above)}. \tag{9}$$

The sign changes from negative to positive. As you raise the charging voltage from pulse to pulse, the holding point is where the plateau voltage $U$ stops falling and starts to rise.

**Case $R<R_n$.** Now $f$ falls between $I_t$ and $I_h$, so $f(I_h)<f(I_t)$. While the switch closes, its remaining resistance $r$ adds to $R$. The current starts from zero on the off branch and follows

$$I=\frac{V_0}{V_t/I_t+R+r}.$$

If $V_0\le V_t+RI_t$, this current does not exceed $I_t$ even at $r=0$, and the device stays on the off branch. Charging to $V_h+RI_h$ therefore does not produce the holding point, since this voltage is below $V_t+RI_t$.

If $V_0>V_t+RI_t$, neither the off branch nor the falling branch satisfies $f(I)=V_0$, because $f\le f(I_t)$ on both. The operating point is on the on branch. Its current exceeds the value at which $f$ on that branch equals $V_t+RI_t$:

$$I_{\min}=\frac{V_t-V_h+RI_t+R_{\rm on}I_h}{R+R_{\rm on}}. \tag{10}$$

Subtracting $I_h$ gives

$$I_{\min}-I_h=\frac{(R_n-R)(I_h-I_t)}{R+R_{\rm on}}>0 .$$

A gap thus remains between the holding point and the lowest on-branch current obtained in the first pulse.

The condition for tracing through the holding point in the first pulse is therefore $R>R_n$. Geometrically, the load line must fall more volts per ampere than the straight line from the trigger point to the holding point.

## Numerical illustration: a 500 Ω source

Take a line with $Z_0=$ 50 Ω and a series resistor $R_S=$ 450 Ω, so that $R=$ 500 Ω. The line is 10 m long, and I assume a wave speed of 2 × 10⁸ m/s. The first pulse lasts

$$T=\frac{2l}{v}=$$ 100 ns.

The device is a model snapback clamp with these assumed parameters:

| Parameter | Assumed value |
|---|---|
| Trigger voltage $V_t$ | 12 V |
| Trigger current $I_t$ | 1 mA |
| Holding voltage $V_h$ | 4 V |
| Holding current $I_h$ | 25 mA |
| On-resistance $R_{\rm on}$ | 5 Ω |

The results below belong to this model. Its falling branch has $R_n=$ 333 Ω. This lies between $Z_0$ and $R$, so the series resistor decides whether the holding point can be reached.

**With the resistor.** Equation (8) gives the charging voltage $V_0^*=$ 16.5 V. Changing it by 0.5 V either way and solving $f(I)=V_0$ on the appropriate branch gives the first-pulse readings:

| $V_0$ (V) | $I$ (mA) | $U$ (V) | Position |
|---|---|---|---|
| 16.00 | 22.00 | 5.000 | falling branch |
| 16.50 | 25.00 | 4.000 | holding point |
| 17.00 | 25.99 | 4.005 | on branch |

The middle row has the lowest voltage of the three, as (9) requires.

**Without the resistor.** Set $R=Z_0$ in the second case. The device triggers when the charging voltage exceeds $V_t+Z_0I_t=$ 12.05 V. By (10), its on-branch current then exceeds 149 mA, which is 5.95 times the holding current. The direct connection jumps over the point you want.

**When to read the oscilloscope.** At the holding point, (6) gives a second-interval drive $E_2=$ 14 V. The load line then meets the characteristic on the falling branch, at

$$I_2=\frac{E_2-V_t-R_nI_t}{R-R_n}=$$ 10 mA, with $U_2=E_2-RI_2=$ 9 V.

At $t=T$ the current therefore drops from 25 mA while the device voltage rises from 4 V. To record the holding point, place the averaging window inside the first 100 ns: after that time the model device has left it.